# Wannier interpolation of electron–phonon vertices: dipole, quadrupole and Berry-connection terms, part 2

We interpolate the electron–phonon vertex $g_{mn}(\mathbf k,\mathbf q)=\langle\psi_{m\mathbf k+\mathbf q}|V_{\mathbf q}|\psi_{n\mathbf k}\rangle$ of an insulator from a coarse grid. Here $V_{\mathbf q}=\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R}V_{\mathbf R}$ is the potential-energy change per unit displacement of the atoms at $\mathbf R+\boldsymbol\tau$. Algebra is in atomic units, electron charge $-1$; $\Omega$ is the cell volume, $\varepsilon$ the electronic dielectric tensor, $C=4\pi/\Omega$, $\mathbf p=\mathbf q+\mathbf G$, $\mathbf n=\mathbf q/q$, $\psi=e^{i\mathbf k\cdot\mathbf r}u$. Band energies are $E$, occupations $f$.

The unitary $U(\mathbf k)$ gives smooth states $\psi^W=\psi U$ with Wannier functions $w_{s\mathbf R}$, and $g=U(\mathbf k+\mathbf q)g^WU(\mathbf k)^\dagger$, where
$$g^W_{ss'}=\sum_{\mathbf R_e\mathbf R_p}e^{i\mathbf k\cdot\mathbf R_e+i\mathbf q\cdot\mathbf R_p}\langle w_{s\mathbf 0}|V_{\mathbf R_p}|w_{s'\mathbf R_e}\rangle .\tag{3}$$

The zero-field induced charge $\rho_0$ has moments $Z_\beta=\int\rho_0r_\beta$, $Q_{\beta\gamma}=\int\rho_0r_\beta r_\gamma$. At small $p$,
$$V(\mathbf p)=Ce^{-i\mathbf p\cdot\boldsymbol\tau}\,\frac{i\,\mathbf p\cdot\mathbf Z+\tfrac12\mathbf p\cdot Q\cdot\mathbf p}{\mathbf p\cdot\varepsilon\cdot\mathbf p}+O(p)\equiv V_D+V_Q+O(p).\tag{4}$$
$$\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi e^{-i\mathbf q\cdot\mathbf r}}{\mathbf q\cdot\varepsilon\cdot\mathbf q}=\phi(\mathbf r)=\frac{1}{\sqrt{\det\varepsilon}\,\rho},\qquad\rho^2=\mathbf r\cdot\varepsilon^{-1}\cdot\mathbf r.\tag{5}$$

The overlap of $e^{i\mathbf p\cdot\mathbf r}$ between smooth states is
$$M^W=1+i\mathbf p\cdot\mathbf A-\tfrac12p_\beta p_\gamma\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\langle w_{\mathbf 0}|r_\beta r_\gamma|w_{\mathbf R}\rangle+\dots,\quad\mathbf A=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\langle w_{\mathbf 0}|\mathbf r|w_{\mathbf R}\rangle.\tag{6}$$

For a homogeneous dielectric, where the macroscopic potential is a pure plane wave, the long-range vertex, with damping parameter $\alpha$, is
$$g^{L,W}=C\sum_{\mathbf G,\ \mathbf p\ne0}e^{-i\mathbf p\cdot\boldsymbol\tau}e^{-\mathbf p\cdot\varepsilon\cdot\mathbf p/4\alpha}\,\frac{i\,\mathbf p\cdot\mathbf Z\,[1+i\mathbf p\cdot\mathbf A(\mathbf k)]+\tfrac12\mathbf p\cdot Q\cdot\mathbf p}{\mathbf p\cdot\varepsilon\cdot\mathbf p}.\tag{7}$$
The remainder $g^S=g^W-g^{L,W}$ has non-analytic part $O(q)$ and tail $R^{-4}$. The damping length $\sqrt{\varepsilon_{\max}/\alpha}$ must be small against half the supercell. Terms omitted from (7) leave
$$\Delta_Q=C\frac{\tfrac12\mathbf n\cdot Q\cdot\mathbf n}{\mathbf n\cdot\varepsilon\cdot\mathbf n},\qquad\Delta_A=-C\frac{(\mathbf n\cdot\mathbf Z)(\mathbf n\cdot\mathbf A)}{\mathbf n\cdot\varepsilon\cdot\mathbf n}.\tag{8}$$
in $g^S$, and the interpolated vertex errs by $-\Delta$ as $q\to0$. The tail of $\Delta_A$ is $Z_\beta A_\gamma\partial_\beta\partial_\gamma\phi$, at $\mathbf r=\mathbf R+\boldsymbol\tau$.

A gauge change $U\to UW(\mathbf k)$ sends $\mathbf A\to W^\dagger\mathbf AW+iW^\dagger\nabla W$. Without $\mathbf A$ in (7), it changes the interpolated vertex by
$$\delta g=C\,\frac{\mathbf n\cdot\mathbf Z}{\mathbf n\cdot\varepsilon\cdot\mathbf n}\;UW\,(\mathbf n\cdot iW^\dagger\nabla W)\,W^\dagger U^\dagger.\tag{10}$$

**(g) Drop the homogeneous-dielectric assumption. Is (7) complete in a self-consistent mean-field crystal?**

*Solution.* The macroscopic component $V_0e^{i\mathbf q\cdot\mathbf r}$ polarizes the electrons and induces components $\mathbf G\neq0$. The independent-particle response is
$$\chi_{\mathbf G\mathbf 0}\propto\sum_{\mathbf knm}\frac{f_{n\mathbf k}-f_{m\mathbf k+\mathbf q}}{E_{n\mathbf k}-E_{m\mathbf k+\mathbf q}}\langle u_{n\mathbf k}|e^{-i\mathbf G\cdot\mathbf r}|u_{m\mathbf k+\mathbf q}\rangle\langle u_{m\mathbf k+\mathbf q}|u_{n\mathbf k}\rangle .$$
In an insulator only filled–empty pairs contribute, the denominator is bounded away from zero by the gap, and the last factor is $O(q)$ by orthogonality. For $\mathbf G=0$ both factors are $O(q)$, so the head is $O(q^2)$; for $\mathbf G\ne0$ the wing is $O(q)$. Let $K$ be the Hartree plus exchange–correlation kernel among the components $\mathbf G\neq0$, assumed analytic in $\mathbf q$, as for a local or semilocal functional. The induced part obeys $V_{\mathbf G}=\sum K(\chi_{\mathbf G'\mathbf 0}V_0+\chi_{\mathbf G'\mathbf G''}V_{\mathbf G''})$, with solution $V_{\mathbf G}=[(1-K\chi)^{-1}K\chi_{\cdot\mathbf 0}]_{\mathbf G}V_0\equiv i\mathbf q\cdot\boldsymbol\lambda_{\mathbf G}V_0+O(q^2)V_0$. Here $V_0$ is the electrostatic potential (4). The induced density $\delta\rho_{\mathbf G}=O(q)V_0$ also acts on the component $\mathbf G=0$ through the exchange–correlation kernel, adding $\sum_{\mathbf G\ne0}f^{xc}_{\mathbf 0\mathbf G}\delta\rho_{\mathbf G}\equiv i\mathbf q\cdot\boldsymbol\lambda_{\mathbf 0}V_0+O(q^2)V_0$, which is of the same order and is included in $\boldsymbol\lambda$ as its constant part. Its feedback through the wing, and the coupling $f^{xc}_{\mathbf G\mathbf 0}\delta\rho_{\mathbf 0}$ with $\delta\rho_{\mathbf 0}=O(q^2)V_0$, are both $O(q^2)V_0$. The singular potential is $V_0e^{i\mathbf q\cdot\mathbf r}[1+i\mathbf q\cdot\boldsymbol\lambda(\mathbf r)]$ with $\boldsymbol\lambda$ periodic, and in (7)
$$\mathbf A\to\mathbf A+\boldsymbol\Lambda,\qquad\boldsymbol\Lambda=\langle u^W_{\mathbf k}|\boldsymbol\lambda|u^W_{\mathbf k}\rangle\to W^\dagger\boldsymbol\Lambda W .$$
The local-field matrix $\boldsymbol\Lambda$ enters at the same order in $q$ as $\mathbf A$, whatever its size in a given crystal, but has no inhomogeneous term, so covariance does not require it, whereas completeness at order $q^0$ does. Omitting it leaves a gauge-independent error of the form $-\Delta_A$ with $\boldsymbol\Lambda$ in place of $\mathbf A$. In a metal the head is $O(1)$ and (4) does not hold; in a two-dimensional layer the kernel (5) must be replaced.

**(h) State the interpolation procedure.**

*Solution.* On the coarse grid, form $g^W=U^\dagger(\mathbf k+\mathbf q)\,g\,U(\mathbf k)$ and subtract (7). Transform $g^S$ to $(\mathbf R_e,\mathbf R_p)$ and evaluate (3) at the target point. Add (7) there, with the same $\alpha$ and with $\mathbf A(\mathbf k)$ from (6). In a self-consistent crystal with $\mathbf Z\neq0$, $\mathbf A$ must be replaced by $\mathbf A+\boldsymbol\Lambda$ of (g) in both the subtraction and the restoration; with $\mathbf A$ alone the scheme is gauge covariant at order $q^0$ but complete only for a homogeneous dielectric. Interpolate $H^W=U^\dagger EU$; its eigenvectors are the columns of $U^\dagger$ up to phases, which leave $|g_{mn}|$ unchanged for nondegenerate bands. The result is
$$g=U(\mathbf k+\mathbf q)\,[\,g^S_{\rm interp}+g^{L,W}\,]\,U(\mathbf k)^\dagger .$$

**(i) Apply this to a model: cubic cell $a=4$ Å, $\varepsilon=\mathrm{diag}(4,5,6)$, homogeneous ($\boldsymbol\Lambda=0$), $\boldsymbol\tau=(0.3,-0.2,0.4)$ Å. The electrons move in a separable potential of Gaussian wells, with two bands along $x$ and one each along $y$ and $z$. The induced charge consists of $2$, $-1.5$, $-0.5$ e/Å at $(0.9,0.1,0.5)$, $(-0.1,0,0)$, $(0.1,-0.6,-0.4)$ Å, each smeared by 1 Å. Take $\mathbf k=(0.225,0,0)$ Å$^{-1}$, $|\mathbf q|=0.05$ Å$^{-1}$, $\alpha=1$ Å$^{-2}$ and seven grid points per variable. Evaluate the terms and compare the schemes.**

*Solution.* The reference vertex is the full $\mathbf G$ sum of the potential of these charges with exact overlaps; the program whose output follows tests the formulas above against it. Schemes are named by the terms kept in (7): D, Q, A. Matrix sizes are Frobenius norms of $2\times2$ matrices. Restoring $e^2=14.3996$ eV Å gives $C=4\pi(14.3996)/64=2.8274$ eV/Å$^2$.

The moments are $Z_x=1.8+0.15-0.05=1.9$ e and $Q_{xx}=1.62-0.015-0.005=1.6$ e Å; the smearing adds to $Q$ a term proportional to the total charge, which is zero. Likewise $Z_z=1.2$ e, $Q_{zz}=0.42$ and $Q_{xz}=0.92$ e Å. In the projection gauge $A_x$ has diagonal $(-0.6991,1.0974)$ Å and off-diagonal modulus about $0.003$ Å, and $A_z=-0.6$ Å. The overlap residual drops from $2.602\times10^{-2}$ to $1.301\times10^{-2}$ when $q$ goes from $0.02$ to $0.01$ Å$^{-1}$ with $UU^\dagger$ alone, and from $2.939\times10^{-4}$ to $7.349\times10^{-5}$ with $\mathbf A$: factors 2 and 4, as in (d).

Along $\mathbf n=[101]/\sqrt2$, $\mathbf n\cdot\varepsilon\cdot\mathbf n=5$ and $\mathbf n\cdot\mathbf Z=3.1/\sqrt2=2.192$ e. Then

$|V_D|=2.8274\times2.192/(0.05\times5)=24.79$ eV/Å,

$\Delta_Q=2.8274\times\tfrac14(1.6+0.42+1.84)/5=0.5457$ eV/Å,

$\Delta_{A,11}=-2.8274\times2.192\times(-1.2991/\sqrt2)/5=1.139$ eV/Å,

$\Delta_{A,22}=-2.8274\times2.192\times(0.4974/\sqrt2)/5=-0.436$ eV/Å.

The exact $|g_{11}|$ is $24.78$ eV/Å $=0.4820$ Ha/bohr, and the complete scheme gives $24.80$ eV/Å $=0.4823$ Ha/bohr, 0.07% above the exact value. In eV/Å, with the worst error norm over five directions:

| scheme | $\lvert g_{11}\rvert$ | $\lvert g_{12}\rvert$ | worst error |
|---|---|---|---|
| exact | 24.78 | 0.312 | |
| none | 2.13 | 0.110 | 34.9 |
| D | 24.70 | 0.105 | 1.620 |
| D+Q | 24.73 | 0.107 | 1.611 |
| D+A | 24.76 | 0.312 | 0.737 |
| D+Q+A | 24.80 | 0.315 | 0.027 |

The worst error falls from $0.0313$ Ha/bohr (D+Q) to $0.0005$ Ha/bohr (D+Q+A). Three features need explaining.

First, $|g_{11}|$ hardly notices an omitted term near 1 eV/Å. Apart from the common phase, $V_D=iD$ is imaginary and the diagonal of $\Delta$ is real. With a real background $b$, $|iD+b+\Delta|-|iD+b|\approx(2b\Delta+\Delta^2)/2D$, suppressed by $1/D$. In D+Q the background contains the kept $\Delta_Q=0.546$ eV/Å; with this part alone the estimate is $(2\times0.546\times1.139+1.139^2)/(2\times24.8)=0.051$ eV/Å. This fixes only the order of the observed $0.057$ eV/Å. In the band gauge at this $q$, with the diagonal of $U$ chosen real, the full background is $b=1.03$ and the missing real part is $0.99$ eV/Å, which give $0.061$ eV/Å; an imaginary error of $-0.004$ eV/Å, acting linearly, accounts for the rest.

Second, $|g_{12}|$ in D+Q is 66% below the exact value, whereas D+A and D+Q+A are both within 1% of it. $\Delta_Q$ is proportional to the unit matrix and stays diagonal under $U\cdots U^\dagger$ as $q\to0$. The diagonal of $\Delta_A$ yields the off-diagonal element $U_{11}U_{21}^*(\Delta_{11}-\Delta_{22})$, by unitarity, with $\Delta_{11}-\Delta_{22}=1.575$ eV/Å. In this model $|U_{11}U_{21}|=0.208$, so the missing element is $0.33$ eV/Å as $q\to0$ and $0.30$ eV/Å at $q=0.05$ Å$^{-1}$. The modulus falls by only $0.205$ eV/Å because the $0.107$ eV/Å left in D+Q is mostly in quadrature with the missing element.

Third, adding Q to D hardly lowers the worst error, which lies along $x$ in both schemes. There $\Delta_A=-2.8274(1.9/4)A_x$ has diagonal $(0.939,-1.474)$, norm $1.747$, and $\Delta_Q=2.8274(0.8/4)=0.5655$. Their sum $(1.504,-0.908)$ has norm $1.757$: Q worsens one element and improves the other. On the line $q_y=q_z=0$ the omitted term, a damped sum over $\mathbf G$, is a smooth function that the grid interpolates well (between $1.08\Delta$ and $1.16\Delta$ at the grid points), except that at $q=0$ its $\mathbf p=0$ part $\Delta$ is missing, so the error is $-\Delta$ times the interpolation weight of that point, $\frac17\sum_{j=-3}^3e^{ijqa}=\sin(0.7)/(7\sin0.1)=0.922$ for $qa=0.2$. This gives $1.620$, $1.611$ and $0.922\times\sqrt2\times0.5655=0.737$, the three tabulated values.

The orders of (e) appear in the difference of $g^S$ between [101] and [010] at $q=0.001$ Å$^{-1}$: power $-1$ unsubtracted, power $0$ for D, D+Q and D+A with values $1.894$, $1.314$, $0.836$ eV/Å matching (8), and power $1$ for the complete scheme. An analytic gradient would also give power 1, so the real-space tail is the sharper test. Along $z$ on a $32^3$ grid, the part of the complete remainder odd in $\mathbf R$ decays with power $4.04$ between $5a$ and $10a$. The even part, as a difference between $6a$ and $12a$, is $9.78\times10^{-4}$ eV/Å for D+Q against $9.94\times10^{-4}$ from $Z_\beta A_\gamma\partial_\beta\partial_\gamma\phi$, and $1.1\times10^{-5}$ once A is included. The last digits carry the supercell images: on the infinite lattice the power is $3.98$, tending to $4.00$ at larger $R$, and the D+Q value is $9.94\times10^{-4}$ eV/Å.

For the gauge, shifting the second function by $a$ raises $A_{x,22}$ to $5.0974$ Å, and (10) predicts $2.8274\times2.192\times(4/\sqrt2)/5=3.51$ eV/Å along [101]. At $q=0.005$ Å$^{-1}$ the interpolated vertex changes by $3.50$ eV/Å in D+Q and by $0.028$ eV/Å in D+Q+A. The complete scheme's error norm, over the five directions together, rises from $0.0039$ to $0.043$ eV/Å under this shift, in the direction that the second moment in (6) requires, so the lattice image of a Wannier function near the origin is preferable to a distant one. The $O(q)$ error also contains $V_Q\,i\mathbf q\cdot\mathbf A$ and the third moment of $\rho_0$, so its minimum need not lie at the origin itself. A $\mathbf k$-dependent rotation of the two functions changes the vertex by $0.93$ eV/Å without A and $0.005$ eV/Å with it.

The damping length $\sqrt{6/\alpha}$ is $2.4$ Å for $\alpha=1$ Å$^{-2}$ and $11$ Å for $\alpha=0.05$ Å$^{-2}$, against a half supercell of $14$ Å. At $\mathbf q=(0.1,0.07,-0.05)$ Å$^{-1}$ the result changes by $10^{-7}$ eV/Å from $\alpha=1$ to $2$ Å$^{-2}$ and by $0.06$ eV/Å from $1$ to $0.05$ Å$^{-2}$. With the two $x$ bands filled, the head and wing of $\chi$ scale with powers $2.000$ and $1.004$. This confirms the premise of (g); the effect of $\boldsymbol\Lambda$ on the vertex is derived there but lies outside this model.

## Computed values

```
a 4.0 A, eps [4. 5. 6.], tau [ 0.3 -0.2  0.4] A, smearing 1.0 A, kx 0.2250 1/A
charges [ 2.  -1.5 -0.5] e/A at d [[0.9, 0.1, 0.5], [-0.1, 0.0, 0.0], [0.1, -0.6, -0.4]] A
wells x,y,z (depth eV, width A, centre A) [[(60.0, 0.35, -0.7), (54.0, 0.35, 1.1)], [(60.0, 0.4, 0.5)], [(60.0, 0.4, -0.6)]]
e^2 14.3996 eV A, 4 pi e^2/Omega 2.8274 eV/A^2, 1 Ha/bohr 51.422 eV/A
Z [1.9 0.5 1.2] e
Q [[ 1.6   0.21  0.92] [ 0.21 -0.16 -0.02] [ 0.92 -0.02  0.42]] e A
x levels at kx [-35.5202 -30.6461  -3.7212] eV
Ewald recip part alpha=1,2 A^-2; total [0.1895+0.1083j 0.2125+0.1131j 0.2277+0.1136j] 1/A
Ax projection gauge [[-0.6991+0.j      0.003 +0.0013j] [ 0.003 -0.0013j  1.0974+0.j    ]] A
Ay Az [ 0.5 -0.6] A
Ax gauge 1 [[-0.6031+0.j     -0.4041+0.7473j] [-0.4041-0.7473j  1.0013+0.j    ]] A
Ax gauge 2 [[-6.9910e-01+0.j      2.9000e-03-0.0015j] [ 2.9000e-03+0.0015j  5.0974e+00+0.j    ]] A
overlap residual q=0.02,0.01 1/A: UU+ 2.602e-02 1.301e-02; with A 2.939e-04 7.349e-05
jump [101]-[010] q=0.001 1/A, none: 1353 eV/A, power -1.000
jump [101]-[010] q=0.001 1/A, D: 1.894 eV/A, power -0.000, predicted 1.8943
jump [101]-[010] q=0.001 1/A, D+Q: 1.314 eV/A, power -0.000, predicted 1.3135
jump [101]-[010] q=0.001 1/A, D+A: 0.8357 eV/A, power 0.000, predicted 0.8357
jump [101]-[010] q=0.001 1/A, D+Q+A: 0.0008364 eV/A, power 1.000
odd tail R=6a, none: 9.1125e-03, -Z.grad phi 9.4779e-03 eV/A
even tail 6a-12a: D+Q 9.7830e-04, predicted 9.9429e-04, D+Q+A 1.06e-05 eV/A
D+Q+A odd tail decay power, 5a to 10a: 4.037
D+Q+A error ratio q=0.02/0.01: 1.986
gauge 0 q=0.005 error norm: D+Q 2.2489 (pred 2.2507), D+Q+A 0.0039 eV/A
gauge 1 q=0.005 error norm: D+Q 2.8275 (pred 2.8276), D+Q+A 0.0116 eV/A
gauge 2 q=0.005 error norm: D+Q 8.1681 (pred 8.1746), D+Q+A 0.0430 eV/A
gauge 1 vs 0, g^H change q=0.005[101]: D+Q 0.9283, D+Q+A 0.0052 eV/A
gauge 2 vs 0, g^H change q=0.005[101]: D+Q 3.5034, D+Q+A 0.0276 eV/A
q=[ 0.1   0.07 -0.05] 1/A, change from alpha=1 A^-2: to 2 9.6e-08, to 0.05 6.1e-02 eV/A
response powers of q: head 2.000, wing 1.004
example: |q|=0.05 1/A along [101], grid step 0.2244 1/A, alpha=1 A^-2
exact |g11 g12 g21 g22| [24.7835  0.3123  0.3047 24.729 ] eV/A
none |g| [2.133  0.1104 0.1098 2.0933] eV/A, worst error of 5 directions 34.9476 eV/A
D |g| [24.7041  0.1049  0.1114 24.7127] eV/A, worst error of 5 directions 1.6200 eV/A
D+Q |g| [24.7261  0.1074  0.109  24.7228] eV/A, worst error of 5 directions 1.6109 eV/A
D+A |g| [24.758   0.3115  0.3055 24.709 ] eV/A, worst error of 5 directions 0.7372 eV/A
D+Q+A |g| [24.8002  0.3146  0.3023 24.7124] eV/A, worst error of 5 directions 0.0269 eV/A
omitted Q term [101] 0.5457 eV/A
omitted A term [101] [[ 1.1387-0.j     -0.0026-0.0012j] [-0.0026+0.0012j -0.436 -0.j    ]] eV/A
exact |g11| 0.48196, D+Q+A |g11| 0.48229 Ha/bohr
worst error D+Q 0.03133, D+Q+A 0.00052 Ha/bohr
```
